# Why cooling widens the charge-pumping window, and when it does not

## Definitions and conventions

A MOS transistor has its source, drain and p-type substrate grounded. Its gate is driven at frequency $f$ by trapezoidal pulses of amplitude $\Delta V_G$, fall time $t_f$ and rise time $t_r$. The high level lies above the threshold voltage $V_T$ and the low level below the flat-band voltage $V_{FB}$. At the high level, interface states capture electrons from the channel. At the low level, they capture holes from the substrate. The resulting direct current between the junctions and the substrate is the charge-pumping current.

Energies are in eV, $E_C$ and $E_V$ are the band edges at the interface, and $E_g=E_C-E_V$. The occupation of a state at energy $E$ by an electron is $F$. Electrons and holes have capture coefficients $c_n=\sigma_n v$ and $c_p=\sigma_p v$, with cross-section $\sigma$ and thermal speed $v$. Their emission rates are $e_n$ (electron to the conduction band) and $e_p$ (hole to the valence band). The interface-state density $D_{it}$ is per eV and per unit area.

Four assumptions are made. Both plateaus fill the states completely; Boltzmann statistics apply; state degeneracy factors are one; and channel electrons return to source and drain before substrate holes arrive.

## Why emission reduces the current

An electron captured from the channel contributes to the pumped current if it later recombines with a hole from the substrate. If it is emitted back to the conduction band first, it returns to source or drain and its contribution cancels. Holes emitted back to the substrate cancel likewise. Emission therefore removes states from the measurement, starting with those nearest the bands.

The rates follow from detailed balance. In equilibrium, electron capture and emission cancel for each state:

$$c_n n(1-F)=e_nF .$$

With Fermi level $E_F$, the electron density is $n=N_Ce^{-(E_C-E_F)/kT}$, and Fermi statistics give $(1-F)/F=e^{(E-E_F)/kT}$. Multiplying the two eliminates $E_F$:

$$e_n=c_nN_C\,e^{-(E_C-E)/kT}.$$

For holes, $c_p pF=e_p(1-F)$, with $p=N_Ve^{-(E_F-E_V)/kT}$ and $F/(1-F)=e^{-(E-E_F)/kT}$, so

$$e_p=c_pN_V\,e^{-(E-E_V)/kT}.$$

$N_C$ and $N_V$ are the effective band densities of states. At a fixed distance of several $kT$ from the band, cooling reduces the rate mainly through the exponential.

The time available for emission is set by the gate edge. Above threshold, channel electrons quickly refill a state that has emitted. Below flat band, holes quickly fill what remains. Net electron emission thus acts mainly while the falling gate voltage passes from $V_T$ to $V_{FB}$. For linear ramps,

$$t_e=t_f\frac{V_T-V_{FB}}{\Delta V_G},\qquad t_h=t_r\frac{V_T-V_{FB}}{\Delta V_G},$$

where $t_h$ is the corresponding time for hole emission on the rising edge.

At threshold the band bending is $2\phi_B$, with $\phi_B=(kT/q)\ln(N_A/n_i)$ for acceptor density $N_A$ and intrinsic density $n_i$. A depletion layer of width $w$ has bending $qN_Aw^2/2\varepsilon_s$ and charge $qN_Aw$ per area. Setting the bending to $2\phi_B$ and eliminating $w$ gives the charge $\sqrt{2\varepsilon_sqN_A(2\phi_B)}$. Adding the oxide voltage,

$$V_T-V_{FB}=2\phi_B+\frac{\sqrt{2\varepsilon_sqN_A(2\phi_B)}}{C_{ox}} .$$

## From emission rates to an energy window

A state starts the falling edge full. After electron emission its occupation is

$$F_1=e^{-e_nt_e}.$$

Holes then empty it. It starts the rising edge with $F=0$, and hole emission raises its occupation to

$$F_2=1-e^{-e_pt_h}.$$

The substrate supplies $F_1$ holes by capture and recovers $F_2$ by emission. The net number pumped per state and cycle is

$$W(E)=F_1-F_2=e^{-e_nt_e}+e^{-e_pt_h}-1 .$$

The electron count agrees: the state captures $1-F_2$ electrons and emits $1-F_1$, a net $F_1-F_2$. Emission of the other carrier during each edge has been neglected, which is justified when the window is many $kT$ wide.

For uniform $D_{it}$, the charge per area and cycle is $qD_{it}\Delta E$, where $\Delta E=\int_{E_V}^{E_C}W\,dE$. To integrate the first term, put $a=c_nN_Ct_e$ and $y=ae^{-(E_C-E)/kT}$. Then $dE=kT\,dy/y$, and the lower limit is $y_0=ae^{-E_g/kT}$:

$$\int_{E_V}^{E_C}e^{-e_nt_e}dE=kT\int_{y_0}^{a}\frac{e^{-y}}{y}\,dy .$$

When $a\gg1$, the upper limit may be replaced by infinity with an exponentially small error. Integration by parts gives

$$\int_{y_0}^{\infty}\frac{e^{-y}}{y}dy=-e^{-y_0}\ln y_0+\int_{y_0}^{\infty}e^{-y}\ln y\,dy\simeq-\ln y_0-\gamma ,$$

because $y_0\ll1$ and $\int_0^\infty e^{-y}\ln y\,dy=-\gamma$, with Euler's constant $\gamma=0.577$. Since $-kT\ln y_0=E_g-kT\ln a$, the first term contributes $E_g-d_e$, where

$$d_e=kT\left[\ln(c_nN_Ct_e)+\gamma\right].$$

The second term similarly contributes $E_g-d_h$, where

$$d_h=kT\left[\ln(c_pN_Vt_h)+\gamma\right].$$

The term $-1$ contributes $-E_g$. Hence

$$\boxed{\Delta E=E_g-d_e-d_h}$$

and, for gate area $A$, the current is $I=qAfD_{it}\Delta E$.

The smooth weight is equivalent to a sharp window ending $d_e$ below the conduction band and $d_h$ above the valence band. Cooling reduces both distances. The simpler criterion $e_nt_e=e_pt_h=1$ omits $\gamma$ and makes the window too wide by $2\gamma kT$, or 30 meV at 300 K.

## How large the effect is

Germanium suits the example because its small gap leaves a narrow window at room temperature. The gate insulator is 8 nm of SiO$_2$, $N_A=3\times10^{16}$ cm$^{-3}$, and the relative permittivities are 16 and 3.9. The gate levels are $-1$ and $+2$ V from flat band, so $\Delta V_G=3$ V. Both edges last 100 ns and $f=100$ kHz. These settings stay fixed as the temperature changes.

Both cross-sections are $5\times10^{-16}$ cm$^2$, $v=2\times10^7\sqrt{T/300\ \mathrm K}$ cm/s, and $D_{it}=3\times10^{11}$ eV$^{-1}$cm$^{-2}$. The gap is $E_g=0.742-4.8\times10^{-4}T^2/(T+235)$ eV, with $T$ in K. The band densities are $2(2\pi mkT/h^2)^{3/2}$, with masses $0.55$ and $0.35\,m_e$ for the conduction and valence bands. The material values are rough.

At 300 K, $2\phi_B=0.377$ V and $V_T-V_{FB}=0.543$ V, so

$$t_e=t_h=100\ \mathrm{ns}\times\frac{0.543}{3}=18.1\ \mathrm{ns}.$$

With $c_n=1.00\times10^{-8}$ cm$^3$/s and $N_C=1.02\times10^{19}$ cm$^{-3}$, the product $c_nN_Ct_e$ is about 1850. Its logarithm is 7.52, and

$$d_e=25.85\ \mathrm{meV}\times(7.52+0.58)=0.209\ \mathrm{eV}.$$

With $N_V=5.20\times10^{18}$ cm$^{-3}$, the same calculation gives $d_h=0.192$ eV. The window is $0.661-0.209-0.192=0.260$ eV. For $A=100$ µm$^2$, the current is 1.25 nA.

| $T$ (K) | $t_e$ (ns) | $d_e$ (eV) | $d_h$ (eV) | $\Delta E$ (eV) | $I$ (nA) |
|---|---|---|---|---|---|
| 300 | 18.1 | 0.209 | 0.192 | 0.260 | 1.25 |
| 250 | 21.3 | 0.170 | 0.156 | 0.354 | 1.70 |
| 200 | 24.2 | 0.131 | 0.119 | 0.448 | 2.15 |
| 150 | 26.9 | 0.092 | 0.083 | 0.539 | 2.59 |

Cooling from 300 to 150 K multiplies the current by 2.07. Of the 0.279 eV gained, 0.118 eV comes from the electron edge, 0.109 eV from the hole edge and 0.053 eV from the larger gap.

A state 0.15 eV below $E_C$ shows the mechanism. At 300 K its emission time constant is 3.2 ns, much shorter than $t_e$, and its survival probability is $e^{-18.1/3.23}=0.004$. At 150 K the time constant is 4.3 µs, and survival rises to $e^{-26.9/4280}=0.99$. The state was present throughout; it became measurable because it kept its electron until holes arrived.

## Separating emission from other effects of cooling

Cooling also changes the gap, the threshold and the capture rates. Their roles can be separated by solving

$$\frac{dF}{dt}=(c_nn_s+e_p)(1-F)-(e_n+c_pp_s)F$$

through the whole pulse. The surface densities $n_s$ and $p_s$ follow from the one-dimensional Poisson equation, with the charge trapped in the interface states left out; including it lowers the two windows below by less than 2 meV. Each edge is divided into 2000 short steps with constant rates, and the solution is required to repeat every cycle. This calculation does not assume the emission times above.

Integrating the net electron capture over the gap gives windows of 0.258 eV at 300 K and 0.537 eV at 150 K. Both lie within 3 meV of the closed formula. This closeness belongs to the present cross-section and edge time, for which capture happens to stop and start near $V_T$ and $V_{FB}$. With the cross-sections or both edge times ten times larger, the window at 300 K lies about 18 meV above the formula, and with either ten times smaller about 21 meV below; at 150 K the differences are $+2$ and $-7$ meV.

If everything is cooled to 150 K except the emission rates, which keep their 300 K values at each distance from the band, the window grows by 0.030 eV instead of 0.279 eV. This artificial case violates detailed balance, but it isolates the cause. Its small gain is close to an estimate from the formula: the gap adds 52.7 meV, while longer emission times remove $2\times25.85\ln(26.9/18.1)=20.5$ meV, leaving 32 meV.

The pulse timing points to the same mechanism. At 300 K, quadrupling the frequency with fixed edges shortens the plateaus but leaves the calculated window unchanged to the printed 0.0001 meV. At 150 K, making both edges ten times slower narrows it by 56 meV. The formula with a fixed voltage interval predicts $2kT\ln10=60$ meV. A smaller change than this is expected. Capture matters as long as its rate exceeds roughly the inverse of the time available. On a slower ramp, electron capture therefore remains effective down to a lower $n_s$, and hole capture sets in at a lower $p_s$. The voltage interval left for emission shrinks, so the emission time grows by less than a factor of ten.

## The temperature slope and its sign

Let both cross-sections vary as $T^{-m}$, so positive $m$ means that they grow on cooling. Define $L_n=\ln(c_nN_Ct_e)$ and $L_p=\ln(c_pN_Vt_h)$. Since $v\propto T^{1/2}$ and $N_C\propto T^{3/2}$,

$$T\frac{dL_n}{dT}=\frac12-m+\frac32+\frac{d\ln t_e}{d\ln T}=2-m+\frac{d\ln t_e}{d\ln T}.$$

The product rule then gives

$$\frac{d d_e}{dT}=k\left[L_n+\gamma+2-m+\frac{d\ln t_e}{d\ln T}\right].$$

Adding the corresponding hole expression and subtracting both from the gap slope,

$$\frac{d\Delta E}{dT}=\frac{dE_g}{dT}-k\left[L_n+L_p+2\gamma+4-2m+s\right],$$

where $s=d\ln(t_et_h)/d\ln T$. In the example $s=-0.94$ at 200 K. It is negative because a colder device has a higher threshold and spends longer between threshold and flat band. That opposes the widening, but only through a logarithm.

For constant cross-sections ($m=0$), the slope at 200 K is $-1.85$ meV/K, of which $-0.34$ meV/K comes from the gap. In this formula, the slope would change sign only if the cross-sections grew on cooling faster than about $T^{-10.7}$. This number belongs to the present parameters and neglects the dependence of the emission times on the cross-sections; the rate equations, which include it, put the reversal near $T^{-12}$.

Thermally activated capture, $\sigma\propto e^{-E_B/kT}$, acts in the other direction. Its local exponent is $m=-d\ln\sigma/d\ln T=-E_B/kT$, so it strengthens the widening compared with a constant cross-section of the same value at that temperature. Compared with a constant cross-section equal to the prefactor $\sigma_0$ in $\sigma=\sigma_0e^{-E_B/kT}$, the formula gives the same slope and a window wider by $2E_B$. It also slows capture, and the assumption of full plateaus must then be checked at the lowest temperature.

## When cooling does not raise the charge

**There are no states in the new part of the window.** For a Gaussian band of states centred at midgap with a standard deviation of 20 meV, the rate equations give a 150 K charge only 1.1% above the 300 K value. The window has doubled, but nearly all these states were already active. A wider window increases the charge appreciably only where it uncovers states.

**The cold device no longer reaches inversion.** In the example, $V_T-V_{FB}$ rises from 0.543 V at 300 K to 0.808 V at 150 K, because $n_i$ falls steeply and $\phi_B$ rises. If the high level is only 0.6 V above flat band, with the low level and edge times unchanged, the device inverts when warm but not when cold. The pumped charge, expressed as an equivalent window, falls from 0.230 eV to 0.0007 eV (about 0.0004 eV when the trapped charge is included in the electrostatics). Emission is still slower, but too few electrons are captured to pump.

**Capture is incomplete for another reason.** The general requirements are $c_nn_st_{high}\gg1$ and $c_pp_st_{low}\gg1$, where $t_{high}$ and $t_{low}$ are the plateau times. With the original 2 V high level, the smaller of these products exceeds $10^5$ at both 300 and 150 K, so there is a wide margin.

## What to do in a measurement

Set the high level from the threshold at the lowest temperature, and the low level well below flat band at every temperature. Then raise the high level and lower the low level slightly, lengthening both edges in proportion to $\Delta V_G$ so that $t_e$ and $t_h$ stay fixed. If the charge per cycle stays constant, incomplete filling is unlikely to control the result. The oxide field and leakage limit how far the levels can be moved.

Recalculate the window at each temperature when extracting $D_{it}$. If the example's 150 K charge were divided by its 300 K window, the inferred density would be 2.07 times the true value. An apparent growth of interface damage on cooling can thus come entirely from the analysis.

The two edge times separate the two sides of the gap. If the fall time alone changes, $d_e$ changes by roughly $kT\,d\ln t_f$ while $d_h$ stays almost fixed. For a density that varies slowly over a few $kT$, and with the voltage interval for emission taken as fixed, the charge per area $Q$ obeys

$$\frac{dQ}{d\ln t_f}=-qkT\,D_{it}(E_C-d_e).$$

Because the interval shrinks somewhat on slower ramps, the measured slope is smaller than this, and the relation gives a density that is too low, in the example by about 16% at 300 K and 7% at 150 K. Changing $t_r$ similarly probes $E_V+d_h$. Cooling moves both probes towards their bands and sharpens them. The factor $e^{-y}$ falls from 0.9 to 0.1 as $y$ rises from 0.105 to 2.303, an energy interval of $kT\ln(2.303/0.105)=3.1kT$. This is 80 meV at 300 K and 40 meV at 150 K.

Faster edges also widen the window, but only logarithmically. With a fixed voltage interval, gaining 0.279 eV at 300 K would need both edges to be faster by a factor $\exp[279/(2\times25.85)]\approx220$, reducing 100 ns to about 0.45 ns. The actual requirement is stricter: on such fast ramps capture needs higher carrier densities to keep up, so the voltage interval left for emission grows. Channel electrons might then fail to leave before holes arrive, adding a current unrelated to interface states.

## The model beside a real device

The example describes a long-established type of measurement, but its 8 nm oxide is thick by the standards of scaled logic transistors. That keeps the high-level oxide field at 1.8 MV/cm or less and makes tunnelling through the whole oxide negligible; a much thinner insulator may need a leakage correction. The assumption that channel electrons leave before holes arrive requires a short channel. In a charge-sheet estimate with 100 ns edges, the electrons left at flat band are negligible for a length of 3 µm or less. For 10 µm they amount to about 1% of the pumped charge at a mobility of 1000 cm$^2$/Vs and to 15–30% at 300 cm$^2$/Vs, so the 100 µm$^2$ gate should be wide and short. Real electron and hole cross-sections can differ and can vary with energy. A tenfold error in one of them moves its window edge by somewhat less than $kT\ln10$, which is 60 meV at 300 K and 30 meV at 150 K.

Quantum confinement of the channel electrons is also neglected. A triangular-well estimate at threshold, with mass $0.12\,m_e$ normal to the surface, raises the lowest electron level by 47 meV at 300 K and 55 meV at 150 K. Emission must then reach a higher level, which tends to move the electron edge towards the band. These values set a scale rather than a correction, because the surface field falls during the edge.

Boltzmann statistics fail on both plateaus. On the high one, the calculated $n_s/N_C$ is 3.2 at 300 K and 14.5 at 150 K. The window edge is set later, when $n_s/N_C$ is below $10^{-3}$, so the emission limit is much less affected. With an 11 meV acceptor level, 88% of the acceptors are ionized in the neutral substrate at 150 K. Much colder devices need a separate treatment of freeze-out.

Traps inside the oxide can also contribute. For a 3 eV barrier and a tunnelling mass of $0.4\,m_e$, the high plateau is long enough for electrons to reach about 1.3 nm into the oxide. A trap pumps only if holes reach it too, which limits the depth to about 1.2 nm for the same barrier and about 0.9 nm for a 5 eV hole barrier. Their charge depends on plateau time, so a charge per cycle that changes with frequency at fixed edges is a reason to suspect them.

The relative gain depends strongly on the gap. If the same edge distances applied to a fixed gap of 1.1 eV, roughly that of silicon, the window would grow from 0.70 to 0.92 eV, a factor of 1.3 instead of 2.1. Silicon's own band densities (masses 1.08 and $0.81\,m_e$), gap law and threshold, with the same capture coefficients, give 0.63 to 0.94 eV, a factor of 1.5. Cooling would still uncover states near both bands, but the total current would show it less clearly.
